# Diffusion resistance between offset pinholes in two impermeable sheets: test program

```python
# Result under test: two pinholes of radius a, one in each of two parallel
# impermeable sheets, centres offset by L, gap height h, diffusivity D.
# For h << a << L the steady diffusion resistance (concentration difference
# divided by molecules per second) is R = ln(L/a) / (pi D h).
# Two-dimensional limit at any L > 2a: R = arccosh(L/(2a)) / (pi D h).
# Mouth correction s(h/a): ln(L/a) is replaced by ln(L/a) + s.
# Checkerboard of holes: ln(L/a) is replaced by ln(L/a) + M.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import gamma, i0e, i1e, k0e, k1e, ellipkm1


def two_hole_resistance(offset, n_multipoles=30):
    """pi*D*h*R for holes of radius 1, by collocation on the rim.

    The field is odd under reflection in the mid-line between the holes,
    equals +1/2 on one rim and -1/2 on the other, and vanishes far away."""
    angle = np.linspace(0, np.pi, 200)
    x, y = np.cos(angle), np.sin(angle)
    r1, t1 = np.hypot(x, y), np.arctan2(y, x)
    x_mirror = offset - x
    r2, t2 = np.hypot(x_mirror, y), np.arctan2(y, x_mirror)
    columns = [np.log(r2 / r1)]
    for k in range(1, n_multipoles + 1):
        columns.append(r1**-k * np.cos(k * t1) - r2**-k * np.cos(k * t2))
    matrix = np.array(columns).T
    target = np.full(angle.size, 0.5)
    coeff = np.linalg.lstsq(matrix, target, rcond=None)[0]
    assert np.max(np.abs(matrix @ coeff - target)) < 1e-8
    flow_over_Dh = 2 * np.pi * coeff[0]
    return np.pi / flow_over_Dh


def mouth_modes(h_over_a, n_modes):
    """s(h/a) from matching modes under the hole to modes in the open gap.

    Lengths in units of h; concentration zero on the disc in the top wall,
    no flux through the other walls, far field s + ln(r/a)."""
    a = 1.0 / h_over_a
    k = (np.arange(n_modes) + 0.5) * np.pi
    q = np.arange(0, 2 * n_modes + 1) * np.pi
    diff, total = k[:, None] - q[None, :], k[:, None] + q[None, :]
    overlap = 0.5 * (np.sin(diff) / diff + np.sin(total) / total)
    inner = 0.5 * k * i1e(k * a) / i0e(k * a)
    outer = 2 * q[1:] * k1e(q[1:] * a) / k0e(q[1:] * a)
    b0, b = overlap[:, 0], overlap[:, 1:]
    system = np.diag(inner) + (b * outer) @ b.T
    return b0 @ np.linalg.solve(system, b0 / a)


def mouth_correction(h_over_a, n_modes=400):
    """Extrapolation in 1/n_modes, the order set by the rim singularity."""
    return 2 * mouth_modes(h_over_a, n_modes) - mouth_modes(h_over_a, n_modes // 2)


def square_constant(n_terms=13):
    """M from a point source in a unit square with zero on the edge."""
    y = np.linspace(0, 0.5, 200)
    r, t = np.hypot(0.5, y), np.arctan2(y, 0.5)
    scale = np.sqrt(0.5)
    matrix = np.array([(r / scale)**(4 * j) * np.cos(4 * j * t)
                       for j in range(n_terms)]).T
    coeff = np.linalg.lstsq(matrix, np.log(r), rcond=None)[0]
    assert np.max(np.abs(matrix @ coeff - np.log(r))) < 1e-6
    return coeff[0]


def disc_concentration(r0):
    """Concentration at radius r0 on a unit disc that feeds a half-space with
    unit total flow, D = 1, flux density 1/(2 pi sqrt(1-r^2))."""
    def ring(phi):
        r = np.sin(phi)
        m1 = ((r - r0) / (r + r0))**2
        return r / (2 * np.pi) * 4 * ellipkm1(m1) / (r + r0) / (2 * np.pi)
    split = np.arcsin(r0)
    return (quad(ring, 0, split, limit=200)[0]
            + quad(ring, split, np.pi / 2, limit=200)[0])


# Two-hole law: numerical field against the closed form and the logarithm
print("Two holes: L/a, pi*D*h*R numerical, arccosh(L/2a), ln(L/a)")
for ratio in (3.0, 5.0, 20.0, 100.0):
    numerical = two_hole_resistance(ratio)
    closed = np.arccosh(ratio / 2)
    assert abs(numerical - closed) < 1e-7
    print(f"  {ratio:5.0f}  {numerical:.6f}  {closed:.6f}  {np.log(ratio):.6f}")
scaled_error = (np.log(20.0) - two_hole_resistance(20.0)) * 20.0**2
assert abs(scaled_error - 1) < 0.02
print(f"Error of the logarithm times (L/a)^2 at L/a = 20: {scaled_error:.4f}")

# Mouth correction: thin-gap law against the full solution in r and z
slope = 2 * np.log(2) / np.pi
print(f"Thin-gap slope 2 ln2/pi: {slope:.4f}")
print("Mouth: h/a, s from mode matching, s from thin-gap law")
deviation = {}
for ratio in (0.0125, 0.05, 0.1, 1.0):
    s_value = mouth_correction(ratio)
    deviation[ratio] = abs(s_value / (slope * ratio) - 1)
    print(f"  {ratio:6.4f}  {s_value:.5f}  {slope * ratio:.5f}")
assert deviation[0.0125] < 0.01
assert deviation[0.05] < 0.05
assert deviation[0.1] < 0.10

# Checkerboard constant and access resistance of a disc
M = square_constant()
M_closed = np.log(4 * np.sqrt(np.pi) / gamma(0.25)**2)
assert abs(M - M_closed) < 1e-5
print(f"Checkerboard constant M: numerical {M:.5f}, closed form {M_closed:.5f}")
disc_values = [disc_concentration(r0) for r0 in (0.2, 0.5, 0.9)]
assert max(abs(v - 0.25) for v in disc_values) < 1e-5
print("Disc access D*a*R at r/a = 0.2, 0.5, 0.9: "
      + ", ".join(f"{v:.5f}" for v in disc_values))

# Worked example: two h-BN sheets on black phosphorus under aerated water
nm = 1e-7                      # in cm
h_nm, a_nm, L_nm = 2.0, 20.0, 2000.0
sheet_nm, oxygen_nm = 0.33, 0.35
D = 2e-5                       # cm2/s, dissolved oxygen
oxygen_mM = 0.26               # mmol/L
h, a, L = h_nm * nm, a_nm * nm, L_nm * nm
c_out = oxygen_mM * 1e-6 * constants.N_A     # molecules per cm3
log_ratio = np.log(L / a)
R = log_ratio / (np.pi * D * h)
rate = c_out / R
R_double = np.log(2 * L / a) / (np.pi * D * h)
R_access = 1 / (4 * D * a)
R_pore = sheet_nm * nm / (np.pi * a**2 * D)
R_single = R_access + R_pore
R_stack = R + R_access + 2 * R_pore
print("Example inputs (rough typical values)")
print(f"  gap height h: {h_nm:.1f} nm")
print(f"  pinhole radius a: {a_nm:.0f} nm")
print(f"  offset L: {L_nm:.0f} nm")
print(f"  sheet thickness: {sheet_nm:.2f} nm")
print(f"  O2 diameter: {oxygen_nm:.2f} nm")
print(f"  D: {D:.1e} cm2/s")
print(f"  dissolved O2: {oxygen_mM:.2f} mmol/L = {c_out:.3e} per cm3")
print("Example results")
print(f"  ln(L/a): {log_ratio:.4f}")
print(f"  pi*D*h: {np.pi * D * h:.4e} cm3/s")
print(f"  gap resistance R: {R:.3e} s/cm3")
print(f"  diffusion ceiling on O2 rate, isolated pair: {rate:.3e} molecules/s")
print(f"  R with L doubled: {R_double:.3e} s/cm3 ({100*(R_double/R-1):+.1f} %)")
print(f"  time scale L^2/D: {1e3 * L**2 / D:.2f} ms")
print(f"  outer access resistance: {R_access:.3e} s/cm3")
print(f"  resistance of one pinhole length, uniform flux: {R_pore:.3e} s/cm3")
print(f"  single sheet, access + pinhole: {R_single:.3e} s/cm3")
print(f"  two sheets, gap + access + pinholes: {R_stack:.3e} s/cm3")
print(f"  diffusion resistance, two sheets over one: {R_stack / R_single:.1f} times")

# Effects left out of the formula, each as a change of R
s_fine = mouth_correction(h / a, 400)
s_coarse = mouth_correction(h / a, 200)
assert abs(s_fine - s_coarse) < 0.01 * s_fine
R_steric = log_ratio / (np.pi * D * (h - oxygen_nm * nm))
R_slow = log_ratio / (np.pi * (D / 2) * h)
print("Neglected effects, change of R")
print(f"  D halved by confinement (assumed): {100 * (R_slow / R - 1):+.0f} %")
print(f"  finite size of O2 in the gap: {100 * (R_steric / R - 1):+.1f} %")
print(f"  neighbouring holes, checkerboard: {100 * M / log_ratio:+.1f} %")
print(f"  outer access (lower bound): {100 * R_access / R:+.2f} %")
print(f"  mouth correction: {100 * s_fine / log_ratio:+.2f} %")
print(f"  shift of s, 200 to 400 modes: {s_fine - s_coarse:+.1e}")
print(f"  length of both pinholes, if flux were uniform: {100 * 2 * R_pore / R:+.3f} %")
print(f"  finite a/L: {100 * (np.arccosh(L / (2*a)) / log_ratio - 1):+.4f} %")
print("all tests passed")
```

Output:

```
Two holes: L/a, pi*D*h*R numerical, arccosh(L/2a), ln(L/a)
      3  0.962424  0.962424  1.098612
      5  1.566799  1.566799  1.609438
     20  2.993223  2.993223  2.995732
    100  4.605070  4.605070  4.605170
Error of the logarithm times (L/a)^2 at L/a = 20: 1.0038
Thin-gap slope 2 ln2/pi: 0.4413
Mouth: h/a, s from mode matching, s from thin-gap law
  0.0125  0.00553  0.00552
  0.0500  0.02231  0.02206
  0.1000  0.04514  0.04413
  1.0000  0.60589  0.44127
Checkerboard constant M: numerical -0.61739, closed form -0.61739
Disc access D*a*R at r/a = 0.2, 0.5, 0.9: 0.25000, 0.25000, 0.25000
Example inputs (rough typical values)
  gap height h: 2.0 nm
  pinhole radius a: 20 nm
  offset L: 2000 nm
  sheet thickness: 0.33 nm
  O2 diameter: 0.35 nm
  D: 2.0e-05 cm2/s
  dissolved O2: 0.26 mmol/L = 1.566e+17 per cm3
Example results
  ln(L/a): 4.6052
  pi*D*h: 1.2566e-11 cm3/s
  gap resistance R: 3.665e+11 s/cm3
  diffusion ceiling on O2 rate, isolated pair: 4.273e+05 molecules/s
  R with L doubled: 4.216e+11 s/cm3 (+15.1 %)
  time scale L^2/D: 2.00 ms
  outer access resistance: 6.250e+09 s/cm3
  resistance of one pinhole length, uniform flux: 1.313e+08 s/cm3
  single sheet, access + pinhole: 6.381e+09 s/cm3
  two sheets, gap + access + pinholes: 3.730e+11 s/cm3
  diffusion resistance, two sheets over one: 58.4 times
Neglected effects, change of R
  D halved by confinement (assumed): +100 %
  finite size of O2 in the gap: +21.2 %
  neighbouring holes, checkerboard: -13.4 %
  outer access (lower bound): +1.71 %
  mouth correction: +0.98 %
  shift of s, 200 to 400 modes: -6.2e-08
  length of both pinholes, if flux were uniform: +0.072 %
  finite a/L: -0.0022 %
all tests passed
```
